# Appendix. The Landé interval rule and the centre of gravity of an LS term

## 1. Premises and conventions

The spin–orbit interaction splits a term with orbital and spin quantum numbers $L$ and $S$ into levels of total angular momentum $J$. The positions of these levels, their spacing, their weighted mean and their total spread follow from the first three premises below. A fourth premise fixes the scale of the splitting in terms of a radial integral.

All angular momenta are measured in units of $\hbar$ and are therefore dimensionless. Electron $i$ has orbital angular momentum $\mathbf l_i$ and spin $\mathbf s_i$, and the totals are $\mathbf L=\sum_i\mathbf l_i$, $\mathbf S=\sum_i\mathbf s_i$ and $\mathbf J=\mathbf L+\mathbf S$. Greek indices run over $x,y,z$, the Levi-Civita symbol is $\epsilon_{\mu\nu\rho}$, and $T_\pm=T_x\pm\mathrm iT_y$ for any vector $\mathbf T$. Phases follow the Condon–Shortley convention,

$$
L_+|L,M\rangle=\lambda_M|L,M+1\rangle,\qquad \lambda_M=\sqrt{L(L+1)-M(M+1)}, \tag{1}
$$

with $L_-$ the adjoint of $L_+$, and likewise for every other angular momentum. Many-electron states are antisymmetric under exchange of electrons.

**Premise 1: the Hamiltonian.** The atom or ion is free of external fields, and its nucleus is a fixed, spherically symmetric charge without spin. The Hamiltonian is

$$
H=H_0+V,\qquad V=\sum_i\xi(r_i)\,\mathbf l_i\cdot\mathbf s_i . \tag{2}
$$

Here $H_0$ contains the kinetic energy, the attraction to the nucleus and the Coulomb repulsion between the electrons. It does not act on the spins and is invariant under a common rotation of all positions, so it commutes with every component of $\mathbf L$ and of $\mathbf S$. The function $\xi(r)$ is real, has the dimension of energy, depends on the distance $r$ from the nucleus and has finite matrix elements between the states considered.

**Premise 2: an isolated term.** The discrete eigenvalue $E^{(0)}$ of $H_0$ has an eigenspace that consists of a single term. This space is spanned by the $(2L+1)(2S+1)$ orthonormal states

$$
|\gamma L S;M_L,M_S\rangle,\qquad M_L=-L,\dots,L,\quad M_S=-S,\dots,S, \tag{3}
$$

where $\gamma$ stands for all further labels. The term space is thus a tensor product of an orbital factor, on which $\mathbf L$ acts, and a spin factor, on which $\mathbf S$ acts. The projector onto it is called $P$. Since the Hermitian operators $L_\mu$ and $S_\mu$ map the term space into itself, they commute with $P$.

**Premise 3: first order in the spin–orbit interaction.** The eigenvalues of $H_0+\eta V$ that issue from $E^{(0)}$ are expanded in $\eta$, the linear term is kept, and $\eta$ is set to 1. By degenerate perturbation theory the resulting shifts are the eigenvalues of $PVP$ in the term space. They are written $E_J$ and are measured from $E^{(0)}$. Premises 2 and 3 together define what is meant here by LS coupling.

**Premise 4: one configuration (used from Section 7 on).** The state space is restricted to the Slater determinants of a configuration made of closed subshells and one open subshell $n\ell^N$. All orbitals of a subshell share one radial function. The operators $H_0$ and $V$ are replaced by their restrictions to this space. The space is invariant under $\mathbf L$ and $\mathbf S$, so the restricted $H_0$ still commutes with both.

## 2. A vector operator within one multiplet

The reduction of $PVP$ rests on the following lemma, which is the Wigner–Eckart theorem for a vector operator within a single multiplet.

**Lemma.** Let $T_x,T_y,T_z$ be matrices on the $(2L+1)$-dimensional space of one multiplet $|L,M\rangle$, with $L$ an integer or a half-integer, and let

$$
[L_\rho,T_\mu]=\mathrm i\sum_\sigma\epsilon_{\rho\mu\sigma}T_\sigma . \tag{4}
$$

Then $T_\mu=aL_\mu$, with one constant $a$ for all three components.

**Proof.** Forming the combinations $L_\pm$ and $T_\pm$ in Eq. (4) gives, among others, the four relations

$$
[L_z,T_+]=T_+,\quad [L_+,T_+]=0,\quad [L_-,T_+]=-2T_z,\quad [L_-,T_z]=T_- . \tag{5}
$$

The matrix element of the first relation between $\langle L,M'|$ and $|L,M\rangle$ reads

$$
(M'-M-1)\,\langle L,M'|T_+|L,M\rangle=0 .
$$

The elements of $T_+$ therefore vanish unless $M'=M+1$. Call the remaining ones $t_M=\langle L,M+1|T_+|L,M\rangle$, with $M=-L,\dots,L-1$. The element of the second relation between $\langle L,M+2|$ and $|L,M\rangle$ is

$$
\lambda_{M+1}t_M-t_{M+1}\lambda_M=0,\qquad M=-L,\dots,L-2 . \tag{6}
$$

By Eq. (1), $\lambda_M$ is positive for $-L\le M\le L-1$. Division by $\lambda_M\lambda_{M+1}$ shows that $t_M/\lambda_M$ has the same value $a$ for every $M$. For $L=1/2$ there is a single such ratio, which defines $a$. Hence $T_+=aL_+$. The third and fourth relations then determine the other components:

$$
T_z=-\tfrac12[L_-,aL_+]=aL_z,\qquad T_-=[L_-,aL_z]=aL_- . \tag{7}
$$

For $L=0$ the space is one-dimensional and every commutator vanishes. Equation (4) then gives $\mathbf T=0$, and the statement holds with any $a$. This completes the proof.

The proof uses the commutation relations of angular momentum and nothing specific to orbital motion, so the lemma holds equally with $\mathbf S$ in place of $\mathbf L$.

## 3. Reduction of the spin–orbit operator

The operator $V$ acts on positions and spins together. To treat the two in turn, introduce the nine operators

$$
W_{\mu\nu}=\sum_i\xi(r_i)\,l_{i\mu}\,s_{i\nu},\qquad V=\sum_\mu W_{\mu\mu} . \tag{8}
$$

Each $W_{\mu\nu}$ is symmetric under exchange of electrons and so maps antisymmetric states into antisymmetric states.

The operator $\mathbf l_i$ commutes with all radial distances, with all spins and with the orbital angular momenta of the other electrons. In the commutator of $L_\rho$ with the $i$th summand of $W_{\mu\nu}$, what remains is therefore $[l_{i\rho},l_{i\mu}]$. In the same way the commutator with $S_\rho$ reduces to $[s_{i\rho},s_{i\nu}]$. Because $P$ commutes with $\mathbf L$ and $\mathbf S$, the projected operators $w_{\mu\nu}=PW_{\mu\nu}P$ obey the same relations as the $W_{\mu\nu}$, namely

$$
[L_\rho,w_{\mu\nu}]=\mathrm i\sum_\sigma\epsilon_{\rho\mu\sigma}w_{\sigma\nu},\qquad
[S_\rho,w_{\mu\nu}]=\mathrm i\sum_\sigma\epsilon_{\rho\nu\sigma}w_{\mu\sigma} . \tag{9}
$$

Thus $w_{\mu\nu}$ is a vector with respect to $\mathbf L$ in its first index and with respect to $\mathbf S$ in its second.

If $L=0$ or $S=0$, the left side of one of these relations vanishes and all $w_{\mu\nu}$ are zero. Such a term has a single level and no first-order shift. From here on $L>0$ and $S>0$.

**Orbital step.** Fix the index $\nu$ and two spin projections $M_S'$ and $M_S$. For $\mu=x,y,z$ the elements

$$
\langle\gamma LS;M_L',M_S'|w_{\mu\nu}|\gamma LS;M_L,M_S\rangle
$$

form three matrices in $M_L'$ and $M_L$. Since $\mathbf L$ leaves the spin projection unchanged, the first of Eqs. (9) says that these matrices satisfy Eq. (4). By the lemma they equal $L_\mu$ times a constant. The constant can depend on $\nu$, $M_S'$ and $M_S$, but not on $\mu$, $M_L'$ or $M_L$. Collecting the constants into three matrices $B_\nu$ on the spin factor gives

$$
w_{\mu\nu}=L_\mu\otimes B_\nu . \tag{10}
$$

**Spin step.** Insertion of Eq. (10) into the second of Eqs. (9) gives

$$
L_\mu\otimes\Big([S_\rho,B_\nu]-\mathrm i\sum_\sigma\epsilon_{\rho\nu\sigma}B_\sigma\Big)=0 .
$$

For $L>0$ the matrix $L_\mu$ is not zero, so the bracket vanishes. The $B_\nu$ then satisfy the condition of the lemma with respect to $\mathbf S$, and $B_\nu=AS_\nu$ with a single constant $A$. Hence $w_{\mu\nu}=AL_\mu S_\nu$ on the term space. Setting $\nu=\mu$ and summing as in Eq. (8) yields

$$
\boxed{\;P\Big(\sum_i\xi(r_i)\,\mathbf l_i\cdot\mathbf s_i\Big)P=A\,(\mathbf L\cdot\mathbf S)\,P\;} \tag{11}
$$

The constant $A=A(\gamma LS)$ is an energy that belongs to the term and is independent of $M_L$ and $M_S$. It is real, because $V$ and $\mathbf L\cdot\mathbf S$ are both Hermitian. Equation (11) equates matrix elements, diagonal and off-diagonal, between states of the same term. By Premise 3 these are the elements that determine the shifts.

## 4. Level energies and the interval rule

It remains to diagonalise $\mathbf L\cdot\mathbf S$. By the Clebsch–Gordan theorem the term space has an orthonormal basis $|\gamma LS;J,M_J\rangle$ of common eigenstates of $\mathbf L^2$, $\mathbf S^2$, $\mathbf J^2$ and $J_z$, in which each of the values

$$
J=|L-S|,\ |L-S|+1,\ \dots,\ L+S \tag{12}
$$

occurs once, with $M_J=-J,\dots,J$. Since $\mathbf L$ and $\mathbf S$ commute, squaring $\mathbf J=\mathbf L+\mathbf S$ gives

$$
\mathbf L\cdot\mathbf S=\tfrac12\big(\mathbf J^2-\mathbf L^2-\mathbf S^2\big). \tag{13}
$$

The right side is diagonal in the coupled basis. With Eq. (11) the first-order shifts are therefore

$$
\boxed{\;E_J=\frac A2\big[J(J+1)-L(L+1)-S(S+1)\big]\;} \tag{14}
$$

They do not depend on $M_J$, so each level comprises $2J+1$ degenerate states.

In the difference between two adjacent levels the terms in $L$ and $S$ cancel, and $J(J+1)-(J-1)J=2J$. This gives the **Landé interval rule**,

$$
\boxed{\;E_J-E_{J-1}=AJ\;}\qquad J=|L-S|+1,\dots,L+S . \tag{15}
$$

The interval between adjacent levels is proportional to the larger of their two $J$ values.

Every $J$ in Eq. (15) is positive, so all intervals have the sign of $A$. For $A>0$ the energy rises with $J$, the lowest level has $J=|L-S|$, and the multiplet is called normal. For $A<0$ the energy falls with $J$, the lowest level has $J=L+S$, and the multiplet is called inverted. If $A\ne0$ and the term has at least three levels, the ratio of successive intervals is

$$
\frac{E_{J+1}-E_J}{E_J-E_{J-1}}=\frac{J+1}{J}. \tag{16}
$$

This ratio is independent of $A$, and hence of the function $\xi(r)$ and of the radial form of the states.

## 5. The centre of gravity

The centre of gravity of the term is the mean shift of its states. Each level enters with the weight $2J+1$:

$$
\bar E=\frac{\sum_J(2J+1)E_J}{\sum_J(2J+1)} . \tag{17}
$$

### Evaluation as a trace

The numerator is the sum of all eigenvalues of $PVP$, counted with their multiplicities, and so equals its trace. A trace is independent of the basis and may be taken in the uncoupled basis (3), where the trace of a tensor product factorises:

$$
\sum_J(2J+1)E_J=A\sum_\mu\big(\operatorname{Tr}_{\rm orb}L_\mu\big)\big(\operatorname{Tr}_{\rm spin}S_\mu\big). \tag{18}
$$

Each component of an angular momentum is a commutator of the other two, for example $L_z=-\mathrm i[L_x,L_y]$, and a commutator of finite matrices has zero trace. Every factor on the right of Eq. (18) therefore vanishes, and

$$
\boxed{\;\sum_J(2J+1)E_J=0,\qquad \bar E=0\;} \tag{19}
$$

To first order, the weighted mean of the level energies $E^{(0)}+E_J$ is the unperturbed term energy $E^{(0)}$.

### Evaluation as a sum over levels

The same result follows from Eq. (14) by direct summation. Equations (12) and (14) are symmetric in $L$ and $S$, so both orderings of these numbers are covered by setting

$$
p=\max(L,S),\qquad q=\min(L,S),\qquad J=p+k, \tag{20}
$$

where $k$ runs from $-q$ to $q$ in unit steps. The term thus has $2q+1$ levels, with weights and shifts

$$
2J+1=(2p+1)+2k,\qquad E_J=\frac A2\big[(2p+1)k+k^2-q(q+1)\big]. \tag{21}
$$

The range of $k$ is symmetric about zero, so the sums of $k$ and of $k^3$ vanish. The sum of squares is

$$
Q(q)=\sum_{k=-q}^{q}k^2=\tfrac13\,q(q+1)(2q+1). \tag{22}
$$

To prove Eq. (22), note that both sides equal 0 at $q=0$ and $1/2$ at $q=1/2$, and that both increase by $2(q+1)^2$ when $q$ is replaced by $q+1$. Induction then covers all integer and half-integer $q$.

The sum of the weights is $(2p+1)(2q+1)=(2L+1)(2S+1)$, the dimension of the term space. In the product of weight and shift, the parts even in $k$ give

$$
\begin{aligned}
\sum_J(2J+1)E_J&=\frac A2\Big\{(2p+1)\big[Q-(2q+1)q(q+1)\big]+2(2p+1)Q\Big\}\\
&=\frac A2\,(2p+1)\big[3Q-q(q+1)(2q+1)\big]=0,
\end{aligned} \tag{23}
$$

in agreement with Eq. (19).

The weights are essential to this cancellation. The mean that counts each level once is, by Eqs. (21) and (22),

$$
\frac1{2q+1}\sum_JE_J=\frac A2\Big[\tfrac13q(q+1)-q(q+1)\Big]=-\frac A3\,q(q+1), \tag{24}
$$

which differs from zero for every split term.

## 6. The total width

Since $E_J$ is monotonic in $J$, the outermost levels are those with $k=q$ and $k=-q$. Equation (21) gives

$$
E_{L+S}=A\,pq=A\,LS,\qquad E_{|L-S|}=-A\,q(p+1). \tag{25}
$$

The total width $\Delta$ is the magnitude of their difference, $\Delta=|A|\,q(2p+1)$. In terms of $L$ and $S$,

$$
\boxed{\;\Delta=\begin{cases}|A|\,S(2L+1),& L\ge S,\\ |A|\,L(2S+1),& S\ge L.\end{cases}\;} \tag{26}
$$

The two forms coincide for $L=S$. Adding the intervals (15) leads to the same width: there are $2q$ of them, and their $J$ values form an arithmetic progression from $p-q+1$ to $p+q$ with mean $p+\tfrac12$, so their sum is $Aq(2p+1)$.

Equations (19) and (25) also locate the centre of gravity relative to the lowest level. It lies $Aq(p+1)$ above that level in a normal multiplet, and $|A|LS$ above it in an inverted one.

## 7. The constant A for the term of highest S and highest L

Because $A$ is common to all elements in Eq. (11), one element for which $\mathbf L\cdot\mathbf S$ is not zero determines it. Write

$$
\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12\big(L_+S_-+L_-S_+\big). \tag{27}
$$

The ladder terms change $M_L$ and $M_S$ and have no diagonal elements in the basis (3). The state with $M_L=L$ and $M_S=S$ therefore gives

$$
A=\frac{\langle\gamma LS;L,S|V|\gamma LS;L,S\rangle}{LS}. \tag{28}
$$

Now adopt Premise 4. Let $u(r)/r$ be the real radial function of the open subshell, normalised by $\int_0^\infty u^2\,dr=1$. Between orbitals of this subshell, $\xi(r)\,\mathbf l\cdot\mathbf s$ has the same elements as $\zeta\,\mathbf l\cdot\mathbf s$, where

$$
\zeta=\int_0^\infty u(r)^2\,\xi(r)\,dr . \tag{29}
$$

The operator $V$ is a sum of one-electron operators, so the Slater–Condon rules for orthonormal spin-orbitals apply. Its expectation value in a determinant is the sum of the diagonal one-electron elements. Between two determinants that differ in one spin-orbital, with the others in the same order, its element is the one-electron element between the two differing spin-orbitals. Between determinants that differ in more than one, it is zero.

By the one-electron form of Eq. (27), the diagonal element of $\mathbf l\cdot\mathbf s$ is $m_\ell m_s$. A closed subshell contributes nothing, since each $m_\ell$ occurs in it with both signs of $m_s$. For a determinant $\Phi$, then,

$$
\langle\Phi|V|\Phi\rangle=\zeta\sum_{\rm open}m_\ell\,m_s , \tag{30}
$$

where the sum runs over the occupied spin-orbitals of the open subshell.

Choose the determinant $\Phi_0$ with the highest $M_S$ allowed by the exclusion principle and, for that $M_S$, the highest $M_L$. It is obtained by filling the spin-up orbitals in the order $m_\ell=\ell,\ell-1,\dots$ and then the spin-down orbitals in the same order. No other determinant of the configuration has this pair of projections.

The configuration contains no state with a higher $M_S$, and none with the same $M_S$ and a higher $M_L$, so $S_+\Phi_0=L_+\Phi_0=0$. The identity $\mathbf L^2=L_-L_++L_z(L_z+1)$ and its spin counterpart then show that $\Phi_0$ has $L=M_L$ and $S=M_S$. Since $H_0$ conserves both projections, $\Phi_0$ is also an eigenstate of the restricted $H_0$. It is therefore the state required in Eq. (28) for the term of highest $S$ and, for that $S$, highest $L$.

**Less than half filling, $1\le N\le2\ell$.** All $N$ electrons have $m_s=\tfrac12$, so

$$
S=\frac N2,\qquad L=\sum_{j=0}^{N-1}(\ell-j)=\frac{N(2\ell+1-N)}2 . \tag{31}
$$

The sum in Eq. (30) is $L/2$, and Eq. (28) gives $A=\zeta/(2S)$.

**Half filling, $N=2\ell+1$.** Each $m_\ell$ occurs once, so $L=0$ and the term is not split.

**More than half filling, $2\ell+2\le N\le4\ell+1$.** The spin-up orbitals are all occupied and contribute zero both to $M_L$ and to Eq. (30). The other $N'=N-(2\ell+1)$ electrons have $m_s=-\tfrac12$, so

$$
S=\frac{2\ell+1-N'}2,\qquad L=\frac{N'(2\ell+1-N')}2 . \tag{32}
$$

The sum in Eq. (30) is now $-L/2$. The two split cases together give

$$
A=\begin{cases}+\zeta/(2S),&1\le N\le2\ell,\\ -\zeta/(2S),&2\ell+2\le N\le4\ell+1.\end{cases} \tag{33}
$$

For $\zeta>0$ this term is normal below half filling and inverted above it. The ratio $L/S$ is $2\ell+1-N$ in Eq. (31) and $N'$ in Eq. (32), and both are at least 1. The first form of Eq. (26) therefore applies, and

$$
\Delta=|\zeta|\,\big(L+\tfrac12\big). \tag{34}
$$

## 8. Illustration: the 4f³ ⁴I term of Nd³⁺

Model the Nd³⁺ ion, under Premises 1–4, by closed subshells and the open subshell $4f^3$, so that $\ell=3$ and $N=3$. Equation (31) gives $S=3/2$ and $L=6$, which is the term $^4I$. Its 52 states form four levels, with $J=9/2$, $11/2$, $13/2$ and $15/2$. By Eq. (33), $A=\zeta/3$.

### The two highest J values from the determinants

The shifts of the levels $J=15/2$ and $13/2$ can be obtained without Eq. (11). Denote a determinant by the $m_\ell$ values of its three $4f$ electrons, with the sign of $m_s$ as a superscript, so that $\Phi_0=|3^+2^+1^+|$. The operator $V$ conserves $M_J=M_L+M_S$, and the term has two states with $M_J=13/2$:

$$
\begin{aligned}
\Phi_1&=\frac{L_-\Phi_0}{\sqrt{12}}=|3^+2^+0^+|,\\
\Phi_2&=\frac{S_-\Phi_0}{\sqrt3}=\frac{|3^-2^+1^+|+|3^+2^-1^+|+|3^+2^+1^-|}{\sqrt3}.
\end{aligned} \tag{35}
$$

In $\Phi_1$ a single determinant survives, because lowering $m_\ell=3$ or $m_\ell=2$ produces a spin-orbital that is already occupied.

Equation (30) gives $\langle\Phi_1|V|\Phi_1\rangle=5\zeta/2$. The three determinants in $\Phi_2$ have the diagonal elements $0$, $\zeta$ and $2\zeta$, and any two of them differ in two spin-orbitals, so $\langle\Phi_2|V|\Phi_2\rangle=\zeta$. The state $\Phi_1$ differs from the first two of them in two spin-orbitals and from the third in one. The operator $\tfrac12\zeta\,l_+s_-$ takes $0^+$ into $1^-$ with the element $\tfrac12\zeta\sqrt{12}$, and division by $\sqrt3$ gives $\langle\Phi_2|V|\Phi_1\rangle=\zeta$. The block of $PVP$ with $M_J=13/2$ is thus

$$
\zeta\begin{pmatrix}5/2&1\\1&1\end{pmatrix}, \tag{36}
$$

with eigenvalues $3\zeta$ and $\zeta/2$. For $A=\zeta/3$ these are the values of Eq. (14) for $J=15/2$ and $J=13/2$. Their difference equals $AJ$ with $J=15/2$, as Eq. (15) requires.

### Numerical values

Energies are quoted as wavenumbers, that is, divided by $hc$. Take for $\zeta$ the assumed round value 900 cm⁻¹. The numbers below belong to the model with this parameter. The coupling constant is $A$ = 300 cm⁻¹, which is positive, so the multiplet is normal. Equations (14) and (15) give the following levels.

| $J$ | $2J+1$ | $E_J/A$ | $E_J$ (cm⁻¹) | $E_J-E_{J-1}$ (cm⁻¹) | $E_J-E_{9/2}$ (cm⁻¹) |
|---|---|---|---|---|---|
| 9/2 | 10 | −21/2 | -3150 | – | 0 |
| 11/2 | 12 | −5 | -1500 | 1650 | 1650 |
| 13/2 | 14 | 3/2 | 450 | 1950 | 3600 |
| 15/2 | 16 | 9 | 2700 | 2250 | 5850 |

The three intervals stand in the ratio $11:13:15$. Their sum is the total width, $\Delta=AS(2L+1)=13\zeta/2$, which amounts to 5850 cm⁻¹, or 0.725 eV.

The two lower levels contribute -49500 cm⁻¹ to the weighted sum $\sum_J(2J+1)E_J$, and the two upper levels contribute 49500 cm⁻¹. The contributions cancel, in accordance with Eq. (19), whereas the unweighted mean of the four shifts is $-5A/4$ by Eq. (24), or -375 cm⁻¹. The centre of gravity coincides with the unperturbed term energy. By Eq. (25) it lies $AS(L+1)$ = 3150 cm⁻¹ above the level $^4I_{9/2}$ and $ALS$ = 2700 cm⁻¹ below the level $^4I_{15/2}$.